# Orbital Hessian and √(width/gap) scaling of all-band conjugate gradients: test program

```python
"""
Result under test: for E = g Tr(C^H H C) with orthonormal orbitals C, the
Hessian at the minimum has eigenvalues 2 g (e_empty - e_occupied), so that
kappa = spectral width / gap. Near the minimum, all-band conjugate gradients
(CG) needs at most about sqrt(kappa)/2 * ln(2/sqrt(delta)) steps to reduce the
excess energy by the factor delta. This estimate follows from the Chebyshev
bound 1/T_k^2 on the excess ratio, which is attained in the worst case.
H: fixed Hamiltonian (eV); g: occupation per orbital; N: occupied orbitals;
Z: amplitudes of empty eigenvectors mixed into the occupied ones.
"""
import numpy as np

rng = np.random.default_rng(7)
g = 2.0


def energy(H, C):
    """Band energy of the space spanned by C, which need not be orthonormal."""
    Cd = C.conj().T
    return g * np.trace(np.linalg.solve(Cd @ C, Cd @ H @ C)).real


def excess_energy(C, levels, vectors):
    """Energy above the minimum from the closed formula in Z."""
    N = C.shape[1]
    A = vectors[:, :N].conj().T @ C
    B = vectors[:, N:].conj().T @ C
    Z = np.linalg.solve(A.T, B.T).T
    S = Z.conj().T @ Z
    Q = Z.conj().T @ (levels[N:, None] * Z) - S * levels[None, :N]
    return g * np.trace(np.linalg.solve(np.eye(N) + S, Q)).real


def numerical_hessian_eigenvalues(H, C0, h=2e-4):
    """Finite differences in all real and imaginary parts of C."""
    size = C0.size

    def f(x):
        return energy(H, C0 + (x[:size] + 1j * x[size:]).reshape(C0.shape))

    steps = h * np.eye(2 * size)
    hess = np.zeros((2 * size, 2 * size))
    for p in range(2 * size):
        for q in range(p + 1):
            u, v = steps[p], steps[q]
            value = (f(u + v) - f(u - v) - f(v - u) + f(-u - v)) / (4 * h * h)
            hess[p, q] = hess[q, p] = value
    return np.linalg.eigvalsh(hess)


def predicted_hessian_eigenvalues(levels, occupied):
    empty = [a for a in range(len(levels)) if a not in occupied]
    values = [2 * g * (levels[a] - levels[i]) for a in empty for i in occupied]
    return np.sort(values + values + [0.0] * (2 * len(occupied) ** 2))


def all_band_descent(H, C, levels, vectors, delta, conjugate, max_steps):
    """Nonlinear all-band minimisation; returns the excess energy history."""
    C = np.linalg.solve(np.linalg.cholesky(C.T @ C), C.T).T
    history = [excess_energy(C, levels, vectors)]
    D, old_norm = None, None
    while history[-1] > delta * history[0] and len(history) <= max_steps:
        HC = H @ C
        h = C.T @ HC
        R = HC - C @ h
        norm = np.sum(R * R)
        if conjugate and D is not None:
            D = -R + (norm / old_norm) * D
        else:
            D = -R
        D = D - C @ (C.T @ D)
        curvature = np.sum(D * (H @ D)) - np.sum((D.T @ D) * h)
        Y = C - (np.sum(D * R) / curvature) * D
        C = np.linalg.solve(np.linalg.cholesky(Y.T @ Y), Y.T).T
        old_norm = norm
        history.append(excess_energy(C, levels, vectors))
    return np.array(history)


# Hessian from the definition, for a complex Hamiltonian with known levels
levels6 = np.array([-2.0, -1.0, 0.5, 1.2, 2.5, 4.0])
raw = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
U = np.linalg.qr(raw)[0]
H6 = (U * levels6) @ U.conj().T
numeric = numerical_hessian_eigenvalues(H6, U[:, :2])
formula = predicted_hessian_eigenvalues(levels6, [0, 1])
hess_error = np.max(np.abs(numeric - formula))
assert hess_error < 1e-4
saddle = numerical_hessian_eigenvalues(H6, U[:, [0, 2]])
saddle_formula = predicted_hessian_eigenvalues(levels6, [0, 2])
assert np.max(np.abs(saddle - saddle_formula)) < 1e-4
assert saddle[0] < -1.0

# Closed formula for the excess energy, far from the minimum
C_far = rng.normal(size=(6, 2)) + 1j * rng.normal(size=(6, 2))
direct = energy(H6, np.linalg.qr(C_far)[0]) - g * levels6[:2].sum()
closed = excess_energy(C_far, levels6, U)
assert abs(direct - closed) < 1e-9

print("Six-level model, levels (eV):", *levels6)
print(f"Occupied orbitals: 2, occupation g = {g:.0f}")
print("Hessian eigenvalues, finite differences (eV), zero modes first:")
for row in numeric.reshape(3, 8):
    print("  " + " ".join(f"{x + 0.0:8.4f}" for x in row))
print("Nonzero formula values 2g(e_a-e_i) (eV), each twice:")
print("  " + " ".join(f"{x:.4f}" for x in formula[8::2]))
print(f"Largest deviation: {hess_error:.1e} eV")
print(f"Condition number from finite differences: {numeric[-1]/numeric[8]:.4f}")
print(f"Width over gap: {(levels6[-1]-levels6[0])/(levels6[2]-levels6[1]):.4f}")
print(f"Lowest Hessian eigenvalue, levels 1 and 3 filled: {saddle[0]:.4f} eV")
print(f"Excess energy far away, direct / formula: {direct:.6f} / {closed:.6f} eV")

# Worst case: differences at Chebyshev extrema, one occupied level at zero
kappa_w, k_w = 45.0, 8
lam = (kappa_w + 1) / 2 - (kappa_w - 1) / 2 * np.cos(np.pi * np.arange(k_w + 1) / k_w)
lagrange = np.array([np.prod([m / (m - x) for m in np.delete(lam, j)])
                     for j, x in enumerate(lam)])
share = np.abs(lagrange) / np.abs(lagrange).sum()
z = np.sqrt(share / lam)
z *= 1e-4 / np.linalg.norm(z)
levels_w = np.concatenate(([0.0], lam))
start_w = np.concatenate(([1.0], z))[:, None]
hist_w = all_band_descent(np.diag(levels_w), start_w, levels_w,
                          np.eye(k_w + 2), 0.0, True, k_w + 1)
ratio_w = hist_w[k_w] / hist_w[0]
cheb_w = np.cosh(k_w * np.arccosh((kappa_w + 1) / (kappa_w - 1))) ** -2
assert abs(ratio_w / cheb_w - 1) < 1e-3
assert hist_w[k_w + 1] < 1e-6 * hist_w[k_w]
print(f"Worst case: kappa = {kappa_w:.0f}, distinct differences = {k_w + 1}")
print(f"  excess ratio after {k_w} CG steps: {ratio_w:.6f}")
print(f"  Chebyshev value 1/T_k^2:      {cheb_w:.6f}")
print(f"  excess ratio after {k_w + 1} CG steps: {hist_w[k_w+1]/hist_w[0]:.1e}")

# Model insulator: filled narrow chain band, empty wide chain band
cells, t_valence, delta = 80, 0.1, 1e-10
hop = np.eye(cells, k=1) + np.eye(cells, k=-1)
unit = np.eye(cells)
none = np.zeros((cells, cells))
print(f"Model insulator: {cells} cells, {cells} occupied of {2*cells} orbitals")
print(f"Valence hopping: {t_valence} eV; excess reduced by delta = {delta:.0e}")
cg_counts, sd_counts, kappas = [], [], []
for gap_input, t_empty in [(1.6, 1.0), (0.4, 1.0), (0.1, 1.0), (0.4, 4.0)]:
    valence = -2 * t_valence * unit - t_valence * hop
    conduction = (gap_input + 2 * t_empty) * unit - t_empty * hop
    H = np.block([[valence, none], [none, conduction]])
    e, V = np.linalg.eigh(H)
    gap, width = e[cells] - e[cells - 1], e[-1] - e[0]
    kappa = width / gap
    # every rotation receives the same share of the excess energy
    signs = rng.choice([-1.0, 1.0], size=(cells, cells))
    Z = signs / np.sqrt(e[cells:, None] - e[None, :cells])
    Z *= 0.01 / np.linalg.norm(Z, 2)
    start = V[:, :cells] + V[:, cells:] @ Z
    cg = len(all_band_descent(H, start, e, V, delta, True, 1000)) - 1
    sd = len(all_band_descent(H, start, e, V, delta, False, 1000)) - 1
    x0 = (kappa + 1) / (kappa - 1)
    cg_cheb = int(np.ceil(np.arccosh(delta ** -0.5) / np.arccosh(x0)))
    cg_simple = np.sqrt(kappa) / 2 * np.log(2 / np.sqrt(delta))
    sd_bound = int(np.ceil(np.log(1 / delta) / (2 * np.log(x0))))
    # one extra step allowed: the start is near, not at, the quadratic limit
    assert cg <= cg_cheb + 1 and sd <= sd_bound + 1
    assert cg_cheb <= np.ceil(cg_simple)
    cg_counts.append(cg)
    sd_counts.append(sd)
    kappas.append(kappa)
    print(f"Gap parameter {gap_input} eV, empty-band hopping {t_empty} eV:")
    print(f"  gap {gap:.4f} eV, width {width:.4f} eV, kappa {kappa:.2f}, "
          f"sqrt(kappa) {np.sqrt(kappa):.3f}")
    print(f"  CG steps {cg}, Chebyshev bound {cg_cheb}, "
          f"simple bound {cg_simple:.1f}, steps/sqrt(kappa) {cg/np.sqrt(kappa):.2f}")
    print(f"  steepest-descent steps {sd}, bound {sd_bound}, "
          f"steps/kappa {sd/kappa:.2f}")

scaled = np.array(cg_counts) / np.sqrt(kappas)
cg_growth = cg_counts[2] / cg_counts[0]
sd_growth = sd_counts[2] / sd_counts[0]
assert scaled.max() / scaled.min() < 1.3
assert sd_growth > 1.5 * cg_growth
print("From gap parameter 1.6 eV to 0.1 eV at hopping 1.0 eV:")
print(f"  growth of kappa {kappas[2]/kappas[0]:.2f}, "
      f"of sqrt(kappa) {np.sqrt(kappas[2]/kappas[0]):.2f}")
print(f"  growth of CG steps {cg_growth:.2f}, "
      f"of steepest-descent steps {sd_growth:.2f}")
print("verified")
```

Running it gives:

```
Six-level model, levels (eV): -2.0 -1.0 0.5 1.2 2.5 4.0
Occupied orbitals: 2, occupation g = 2
Hessian eigenvalues, finite differences (eV), zero modes first:
   -0.0000  -0.0000  -0.0000  -0.0000   0.0000   0.0000   0.0000   0.0000
    6.0000   6.0000   8.8000   8.8000  10.0000  10.0000  12.8000  12.8000
   14.0000  14.0000  18.0000  18.0000  20.0000  20.0000  24.0000  24.0000
Nonzero formula values 2g(e_a-e_i) (eV), each twice:
  6.0000 8.8000 10.0000 12.8000 14.0000 18.0000 20.0000 24.0000
Largest deviation: 2.5e-06 eV
Condition number from finite differences: 4.0000
Width over gap: 4.0000
Lowest Hessian eigenvalue, levels 1 and 3 filled: -6.0000 eV
Excess energy far away, direct / formula: 10.108330 / 10.108330 eV
Worst case: kappa = 45, distinct differences = 9
  excess ratio after 8 CG steps: 0.032190
  Chebyshev value 1/T_k^2:      0.032190
  excess ratio after 9 CG steps: 2.8e-19
Model insulator: 80 cells, 80 occupied of 160 orbitals
Valence hopping: 0.1 eV; excess reduced by delta = 1e-10
Gap parameter 1.6 eV, empty-band hopping 1.0 eV:
  gap 1.6017 eV, width 5.9983 eV, kappa 3.75, sqrt(kappa) 1.935
  CG steps 11, Chebyshev bound 11, simple bound 11.8, steps/sqrt(kappa) 5.68
  steepest-descent steps 18, bound 22, steps/kappa 4.81
Gap parameter 0.4 eV, empty-band hopping 1.0 eV:
  gap 0.4017 eV, width 4.7983 eV, kappa 11.95, sqrt(kappa) 3.456
  CG steps 20, Chebyshev bound 21, simple bound 21.1, steps/sqrt(kappa) 5.79
  steepest-descent steps 53, bound 69, steps/kappa 4.44
Gap parameter 0.1 eV, empty-band hopping 1.0 eV:
  gap 0.1017 eV, width 4.4983 eV, kappa 44.25, sqrt(kappa) 6.652
  CG steps 37, Chebyshev bound 41, simple bound 40.6, steps/sqrt(kappa) 5.56
  steepest-descent steps 180, bound 255, steps/kappa 4.07
Gap parameter 0.4 eV, empty-band hopping 4.0 eV:
  gap 0.4062 eV, width 16.7938 eV, kappa 41.35, sqrt(kappa) 6.430
  CG steps 36, Chebyshev bound 39, simple bound 39.2, steps/sqrt(kappa) 5.60
  steepest-descent steps 174, bound 238, steps/kappa 4.21
From gap parameter 1.6 eV to 0.1 eV at hopping 1.0 eV:
  growth of kappa 11.82, of sqrt(kappa) 3.44
  growth of CG steps 3.36, of steepest-descent steps 10.00
verified
```
